\section*{Finite exchange potential at the nucleus as a constraint on the TPSS meta-GGA}

For two electrons in one real orbital, a meta-generalized-gradient approximation (meta-GGA) to exchange of the form P1 below, built from the density, its gradient and the kinetic-energy density, reduces to a generalized-gradient approximation (GGA). At a nuclear cusp its potential contains a $1/r$ term proportional to the slope of the enhancement factor. The removal of this term and the exchange energy of the hydrogen atom give two equations for the parameters $c$ and $e$ of the Tao--Perdew--Staroverov--Scuseria (TPSS) form.

\subsection*{Premises}

Hartree atomic units are used. A prime denotes the derivative of a function of one variable with respect to that variable.

\textbf{P1. The functional.} For a spin-unpolarized density $n$ the exchange energy is
\begin{equation}
E_x[n]=A\int n^{4/3}F(s,z)\,d^3r ,\qquad A=-\frac34\Big(\frac3\pi\Big)^{1/3},
\label{eq:mgga}
\end{equation}
with
\begin{equation}
s=\frac{|\nabla n|}{2k_Fn},\qquad k_F=(3\pi^2n)^{1/3},\qquad z=\frac{\tau_W}{\tau},\qquad \tau_W=\frac{|\nabla n|^2}{8n}.
\label{eq:vars}
\end{equation}
Here $\tau=\frac12\sum_i|\nabla\phi_i|^2$ is summed over the occupied spin orbitals. The function $f(s)=F(s,1)$ is bounded and twice continuously differentiable for $s>0$.

\textbf{P2. Spin scaling.} For spin densities $n_\uparrow$ and $n_\downarrow$,
\begin{equation}
E_x[n_\uparrow,n_\downarrow]=\tfrac12E_x[2n_\uparrow]+\tfrac12E_x[2n_\downarrow],
\label{eq:spin}
\end{equation}
where each term is evaluated with the kinetic-energy density of that spin doubled as well.

\textbf{P3. The density.} Two electrons of opposite spin occupy one real, positive, normalized, spherical orbital $\phi$, so that $n=2\phi^2$. As a function of the distance $r\ge0$ from a point nucleus of charge $Z$, the density is twice continuously differentiable, has $n'(r)<0$, and obeys Kato's cusp condition
\begin{equation}
n'(0)=-2Z\,n(0).
\label{eq:cusp}
\end{equation}
The \emph{hydrogenic} density is the special case
\begin{equation}
\phi=\Big(\frac{Z^3}{\pi}\Big)^{1/2}\exp(-Zr),\qquad n=\frac{2Z^3}{\pi}\exp(-2Zr).
\label{eq:hyd}
\end{equation}
Energies and potentials are evaluated on these prescribed densities.

\textbf{P4. The TPSS form.} With $p=s^2$,
\begin{equation}
F=1+\kappa-\frac{\kappa}{1+x/\kappa},
\label{eq:F}
\end{equation}
\begin{equation}
\begin{split}
x=\frac{1}{(1+\sqrt e\,p)^2}\bigg\{&\Big[\frac{10}{81}+\frac{c\,z^2}{(1+z^2)^2}\Big]p+\frac{146}{2025}\,\tilde q^{\,2}
-\frac{73}{405}\,\tilde q\sqrt{\frac12\Big(\frac{3z}{5}\Big)^2+\frac{p^2}{2}}\\
&+\frac1\kappa\Big(\frac{10}{81}\Big)^2p^2+2\sqrt e\,\frac{10}{81}\Big(\frac{3z}{5}\Big)^2+e\mu p^3\bigg\},
\end{split}
\label{eq:x}
\end{equation}
\begin{equation}
\tilde q=\frac{9}{20}\,\frac{\alpha-1}{\sqrt{1+b\,\alpha(\alpha-1)}}+\frac{2p}{3},\qquad \alpha=\frac{5p}{3}\Big(\frac1z-1\Big).
\label{eq:qb}
\end{equation}
The constants $\kappa=0.804$ and $\mu=0.21951$ are given as part of the definition, and the constant $b$ drops out below. The parameters $c$ and $e$ are the unknowns. The letter $e$ is reserved for this parameter, and exponentials are written $\exp$.

\subsection*{Statement}

\textbf{(a)} Under P1 and P3 the exchange potential near the nucleus is
\begin{equation}
v_x(r)=-\frac{3}{4\pi}\,\frac{f'(s_0)}{r}+O(1),\qquad s_0=\frac{Z}{[3\pi^2n(0)]^{1/3}} .
\label{eq:main}
\end{equation}
It has a finite limit at $r=0$ if and only if $f'(s_0)=0$. The Fock exchange potential of the same density is finite there.

\textbf{(b)} For the hydrogenic density $s_0=(6\pi)^{-1/3}$, independently of $Z$. The condition for a finite potential is then
\begin{equation}
f'(s_0)=0\qquad\text{at}\qquad s_0=(6\pi)^{-1/3}=0.3758.
\label{eq:cond1}
\end{equation}
By P2 the same condition holds for the ground state of a one-electron atom.

\textbf{(c)} The functional reproduces the Fock exchange energy $-5Z/16$ of that one-electron ground state if and only if
\begin{equation}
\langle f\rangle\equiv\frac12\int_0^\infty y^2\exp(-y)\,f\big(s_0\exp(y/4)\big)\,dy=\frac{80\pi s_0}{81},
\label{eq:cond2}
\end{equation}
with the value of $s_0$ from (b).

\textbf{(d)} For the form P4, condition \eqref{eq:cond1} gives $c$ as a rational function of $\sqrt e$. Condition \eqref{eq:cond2} then becomes one equation for $\sqrt e$, which has a root between $1$ and $3/2$.

\subsection*{Proof}

\paragraph{Step 1. Reduction to a GGA.}
Two spin orbitals share the spatial factor $\phi$, so $\tau=|\nabla\phi|^2$. From $n=2\phi^2$ follows $\nabla n=4\phi\nabla\phi$, and therefore
\begin{equation}
\tau_W=\frac{16\phi^2|\nabla\phi|^2}{16\phi^2}=\tau,\qquad z=1 .
\end{equation}
This identity holds for $\phi$ and for every real varied orbital $\phi+\delta\phi$. The energy and its first variation are thus those of the GGA
\begin{equation}
E_x=\int h\,d^3r,\qquad h=An^{4/3}f(s),\qquad s=\frac{|\nabla n|}{Bn^{4/3}},\qquad B=2(3\pi^2)^{1/3}.
\label{eq:gga}
\end{equation}

Define the potential by $\delta E_x=\int v_x\,\delta n\,d^3r$. The variations are not required to preserve the norm, which fixes the additive constant in $v_x$. Since $\delta n=4\phi\,\delta\phi$,
\begin{equation}
\frac14\,\frac{\delta E_x}{\delta\phi}=v_x\phi .
\end{equation}
The same operation turns the kinetic energy $\int|\nabla\phi|^2d^3r$ into $-\frac12\nabla^2\phi$. Hence $v_x\phi$ is the whole exchange term in the equation for the occupied orbital, including the part that comes from the dependence of $F$ on $\tau$.

\paragraph{Step 2. The potential of a spherical density.}
The derivatives of $s$ in \eqref{eq:gga} are
\begin{equation}
\frac{\partial s}{\partial n}=-\frac{4s}{3n},\qquad
\frac{\partial s}{\partial\nabla n}=\frac{1}{Bn^{4/3}}\,\frac{\nabla n}{|\nabla n|},
\end{equation}
and the constants satisfy
\begin{equation}
An^{1/3}=-\frac{3k_F}{4\pi},\qquad \frac AB=-\frac{3}{8\pi}.
\label{eq:AB}
\end{equation}
A decreasing spherical density has $\nabla n/|\nabla n|=-\hat{\mathbf r}$, where $\hat{\mathbf r}$ is the outward radial unit vector. The chain rule then gives
\begin{equation}
\frac{\partial h}{\partial n}=-\frac{k_F}{\pi}\,\big(f-sf'\big),\qquad
\frac{\partial h}{\partial\nabla n}=\frac{3}{8\pi}\,f'(s)\,\hat{\mathbf r}.
\label{eq:partials}
\end{equation}

Take a smooth variation $\delta n$ of bounded support and integrate the term in $\nabla\delta n$ by parts outside a sphere of radius $\epsilon$ about the nucleus. The vector field in \eqref{eq:partials} is bounded near the origin, so the surface term is of order $\epsilon^2$ and vanishes as $\epsilon\to0$. No delta function arises at the nucleus, and
\begin{equation}
v_x=\frac{\partial h}{\partial n}-\nabla\cdot\frac{\partial h}{\partial\nabla n}.
\end{equation}
A radial field $a(r)\hat{\mathbf r}$ has the divergence $a'+2a/r$. With $a=3f'(s(r))/(8\pi)$ this yields
\begin{equation}
v_x(r)=-\frac{k_F}{\pi}\,\big(f-sf'\big)-\frac{3}{8\pi}\,f''\,\frac{ds}{dr}-\frac{3}{4\pi}\,\frac{f'}{r},
\label{eq:v}
\end{equation}
where $f$, $f'$ and $f''$ are taken at $s(r)$.

\paragraph{Step 3. The limit at the nucleus.}
By P3, $s(r)=-n'/(2k_Fn)$ is continuously differentiable for $r\ge0$. The cusp condition \eqref{eq:cusp} gives $s(0)=Z/k_F(0)$, which is the $s_0$ of \eqref{eq:main}. The first two terms of \eqref{eq:v} therefore have finite limits. In the third term write
\begin{equation}
\frac{f'(s(r))}{r}=\frac{f'(s_0)}{r}+\frac{f'(s(r))-f'(s_0)}{r}.
\label{eq:split}
\end{equation}
The last quotient tends to $f''(s_0)\,s'(0)$ by the definition of the derivative. This proves \eqref{eq:main} and shows that $v_x$ has a finite limit if and only if $f'(s_0)=0$. In that case
\begin{equation}
v_x(0)=-\frac{k_F(0)}{\pi}\,f(s_0)-\frac{9}{8\pi}\,f''(s_0)\,s'(0).
\label{eq:v0gen}
\end{equation}
It follows that an enhancement factor with $f'>0$ for all $s>0$ gives a potential that tends to $-\infty$ at the nucleus for every density of P3.

Fock exchange couples electrons of equal spin. With one electron of each spin it consists of the two self-interaction terms,
\begin{equation}
E_x^{\rm F}=-\int\phi^2u\,d^3r,\qquad u(\mathbf r)=\int\frac{\phi(\mathbf r_1)^2}{|\mathbf r-\mathbf r_1|}\,d^3r_1 .
\label{eq:fock}
\end{equation}
This expression is quadratic in $\phi^2=n/2$, so its variation is $-\int u\,\delta n\,d^3r$ and its potential is $v_x^{\rm F}=-u$. At the nucleus $u(0)=2\pi\int_0^\infty r\,n\,dr$, which converges because $n$ is bounded and normalizable. A meta-GGA that is to share this finite behaviour must satisfy $f'(s_0)=0$. This completes (a).

\paragraph{Step 4. The hydrogenic density and spin scaling.}
For \eqref{eq:hyd}, $|\nabla n|=2Zn$ at every $r$, and $k_F=(6\pi)^{1/3}Z\exp(-2Zr/3)$. Hence
\begin{equation}
s=\frac{Z}{k_F}=s_0\exp(2Zr/3),\qquad s_0=(6\pi)^{-1/3},\qquad \frac{ds}{dr}=\frac{2Z}{3}\,s .
\label{eq:sr}
\end{equation}
The charge cancels from $s_0$ because $n(0)=2Z^3/\pi$. A density of P3 with another ratio $n(0)/Z^3$ has its own $s_0$, given by \eqref{eq:main}. Inserting \eqref{eq:sr} into \eqref{eq:v} gives
\begin{equation}
v_x(r)=-\frac{Z}{\pi}\Big(\frac fs-f'+\frac{s f''}{4}\Big)-\frac{3}{4\pi}\,\frac{f'}{r},
\label{eq:vhyd}
\end{equation}
and under condition \eqref{eq:cond1} the limit \eqref{eq:v0gen} becomes
\begin{equation}
v_x(0)=-\frac{Z}{\pi}\Big[\frac{f(s_0)}{s_0}+\frac34\,s_0f''(s_0)\Big].
\label{eq:v0}
\end{equation}

The ground state of a one-electron atom has $n_\uparrow=\phi^2$, with $\phi$ from \eqref{eq:hyd}, and $n_\downarrow=0$. Its doubled density $2\phi^2$ and doubled kinetic-energy density $|\nabla\phi|^2$ are those of the two-electron system. Equation \eqref{eq:spin} gives
\begin{equation}
E_x[n_\uparrow,0]=\tfrac12E_x[2\phi^2],\qquad
v_{x\uparrow}=\frac{\delta E_x[n_\uparrow,0]}{\delta n_\uparrow}=v_x\big|_{n=2\phi^2},
\label{eq:one}
\end{equation}
since the factor $\frac12$ cancels against the inner derivative $2$. The potential of the one-electron atom is thus \eqref{eq:vhyd} itself, with the same $s_0$. This proves (b).

\paragraph{Step 5. The energy condition.}
By Gauss's law the charge distribution $\phi^2$ of \eqref{eq:hyd} has the potential
\begin{equation}
\begin{split}
u(r)&=\frac{4Z^3}{r}\int_0^r t^2\exp(-2Zt)\,dt+4Z^3\int_r^\infty t\exp(-2Zt)\,dt\\
&=\frac{1-(1+Zr)\exp(-2Zr)}{r},
\end{split}
\label{eq:u}
\end{equation}
so that $v_x^{\rm F}(0)=-Z$. With $\xi=Zr$, the energy \eqref{eq:fock} is
\begin{equation}
\begin{split}
E_x^{\rm F}&=-4Z\int_0^\infty\xi\,\big[\exp(-2\xi)-(1+\xi)\exp(-4\xi)\big]\,d\xi\\
&=-4Z\Big(\frac14-\frac1{16}-\frac1{32}\Big)=-\frac{5Z}{8}.
\end{split}
\end{equation}
A single electron contributes one of the two self-interaction terms, which is $-5Z/16$.

For the meta-GGA, \eqref{eq:gga}, \eqref{eq:AB} and \eqref{eq:sr} give the two-electron energy
\begin{equation}
E_x=-3\int_0^\infty r^2n\,k_F\,f\,dr
=-\frac{6Z^4}{\pi s_0}\int_0^\infty r^2\exp(-8Zr/3)\,f\big(s_0\exp(2Zr/3)\big)\,dr .
\end{equation}
The substitution $y=8Zr/3$ turns the last integral into $27\langle f\rangle/(256Z^3)$, with the average defined in \eqref{eq:cond2}. Halving the result according to \eqref{eq:one} gives
\begin{equation}
E_x[n_\uparrow,0]=-\frac{81Z}{256\pi s_0}\,\langle f\rangle .
\label{eq:E}
\end{equation}
This equals $-5Z/16$ if and only if $\langle f\rangle=80\pi s_0/81$, which proves (c). The charge cancels from this condition as it does from \eqref{eq:cond1}.

\paragraph{Step 6. The TPSS form at $z=1$.}
At $z=1$, equation \eqref{eq:qb} gives $\alpha=0$, and $b$ disappears. Introduce
\begin{equation}
w=\sqrt e,\qquad q=\frac{2p}{3}-\frac9{20},\qquad \rho=\sqrt{\frac9{50}+\frac{p^2}{2}},
\end{equation}
and collect the terms of the numerator of \eqref{eq:x} that contain neither $c$ nor $e$:
\begin{equation}
g(p)=\frac{10}{81}\,p+\frac{146}{2025}\,q^2-\frac{73}{405}\,q\rho+\frac1\kappa\Big(\frac{10}{81}\Big)^2p^2 .
\label{eq:g}
\end{equation}
Then
\begin{equation}
x=\frac{N(p)}{(1+wp)^2},\qquad N(p)=g(p)+\frac c4\,p+\frac{4w}{45}+\mu w^2p^3 .
\label{eq:N}
\end{equation}

For $c\ge0$ and $w\ge1$ the numerator is positive. If $q\le0$, no term of $N$ is negative and $4w/45$ is positive. If $q>0$, then $p>27/40>3/5$, so $\rho<p$ and $q<2p/3$. The one negative term is then smaller in magnitude than $\frac23\cdot\frac{73}{405}\,p^2$. The inequality of the arithmetic and geometric means gives
\begin{equation}
\frac{10}{81}\,p+\mu w^2p^3\ge2\sqrt{\frac{10\mu}{81}}\;p^2 ,
\end{equation}
and the coefficient on the right, $0.329$, exceeds $\frac23\cdot\frac{73}{405}=0.120$. Thus $x>0$, the denominator in \eqref{eq:F} does not vanish, and $f$ is a smooth function with $1<f<1+\kappa$, as P1 requires.

\paragraph{Step 7. Solving the nuclear condition for $c$.}
Differentiating \eqref{eq:F} and \eqref{eq:N}, with $dp/ds=2s$, gives
\begin{equation}
f'(s)=\frac{2s}{(1+x/\kappa)^2}\;\frac{(1+wp)N'-2wN}{(1+wp)^3}.
\label{eq:fprime}
\end{equation}
Condition \eqref{eq:cond1} therefore requires the second numerator to vanish at $p_0=s_0^2=(6\pi)^{-2/3}$. With $N'=g'+c/4+3\mu w^2p^2$, that numerator is
\begin{equation}
(1+wp)N'-2wN=\frac c4\,(1-wp)+g'-(2g-pg')\,w-\Big(\frac8{45}-3\mu p^2\Big)w^2+\mu p^3w^3 ,
\end{equation}
where
\begin{equation}
g'(p)=\frac{10}{81}+\frac{584}{6075}\,q-\frac{73}{405}\Big(\frac{2\rho}{3}+\frac{qp}{2\rho}\Big)+\frac2\kappa\Big(\frac{10}{81}\Big)^2p .
\end{equation}
The condition is linear in $c$. For $wp_0\ne1$ its solution is
\begin{equation}
c(w)=\frac{4\,(-d_0+d_1w+d_2w^2-d_3w^3)}{1-p_0w},
\label{eq:cw}
\end{equation}
with $p_0=0.1412$ and
\begin{equation}
\begin{aligned}
d_0&=g'(p_0)=0.05261, &\qquad d_1&=2g(p_0)-p_0\,g'(p_0)=0.10237,\\
d_2&=\frac8{45}-3\mu p_0^2=0.16465, &\qquad d_3&=\mu p_0^3=0.00062.
\end{aligned}
\end{equation}

\paragraph{Step 8. The remaining equation for $e$.}
On the interval $1\le w\le3/2$ the denominator of \eqref{eq:cw} is positive. All four $d_i$ are positive, so the bracket in the numerator is at least $-d_0+d_1+d_2-27d_3/8=0.212$. Hence $c(w)$ is continuous and positive on the interval, and the bounds of Step 6 apply.

Let $f_w$ be the enhancement factor with $e=w^2$ and $c=c(w)$, and define
\begin{equation}
D(w)=\langle f_w\rangle-\frac{80\pi s_0}{81}.
\label{eq:D}
\end{equation}
The integrand of $\langle f_w\rangle$ is continuous in $w$ and bounded by $\frac12(1+\kappa)\,y^2\exp(-y)$. By dominated convergence $D$ is continuous. Quadrature gives $D(1)=-0.0158$ and $D(3/2)=0.0151$. The signs differ, so by the intermediate value theorem $D$ has a root in the interval. At that root both \eqref{eq:cond1} and \eqref{eq:cond2} hold, which proves (d).

\subsection*{Numerical illustration: the hydrogen atom}

For $Z=1$ the Fock exchange energy is $-5/16=-0.3125$ hartree. The local approximation $f=1$ in \eqref{eq:E} gives $-0.2680$ hartree, so the average enhancement has to be $\langle f\rangle=1.1659$. Solving $D(w)=0$ by secant iteration and using \eqref{eq:cw} gives
\begin{equation}
w=1.244,\qquad e=1.548,\qquad c=1.593.
\label{eq:sol}
\end{equation}
The slope at the root, $D'(w)=0.0616$, differs from zero. The solution is therefore isolated, and the two conditions leave no continuous freedom in $c$ and $e$.

With these parameters $f(s_0)=1.134$ and $f''(s_0)=-0.0221$. Equation \eqref{eq:v0} gives the finite value $v_{x\uparrow}(0)=-0.959$ hartree, while the Fock potential at the nucleus is $-1$ hartree.

The GGA obtained by putting $x=\mu p$ in \eqref{eq:F} violates \eqref{eq:cond1}. Its slope is
\begin{equation}
f'(s_0)=\frac{2\mu s_0}{(1+\mu p_0/\kappa)^2}=0.153,
\end{equation}
so by \eqref{eq:main} its potential contains the term $-0.0365/r$. The table lists the potential \eqref{eq:vhyd} for this GGA and for the parameters \eqref{eq:sol}, together with the Fock potential $-u$ from \eqref{eq:u}, all in hartree.

\begin{center}
\begin{tabular}{cccc}
\hline
$r$ (bohr) & GGA, $x=\mu p$ & TPSS form with \eqref{eq:sol} & Fock\\
\hline
$1$ & $-0.470$ & $-0.505$ & $-0.729$\\
$0.1$ & $-1.165$ & $-0.897$ & $-0.994$\\
$0.01$ & $-4.500$ & $-0.953$ & $-1.000$\\
$0.001$ & $-37.367$ & $-0.958$ & $-1.000$\\
$r\to0$ & $-\infty$ & $-0.959$ & $-1$\\
\hline
\end{tabular}
\end{center}

The numerical constants that define the TPSS functional, taken here as given, are $c=1.59096$ and $e=1.537$. Each lies within 2 per cent of the root \eqref{eq:sol}. Inserted into \eqref{eq:E} and \eqref{eq:fprime}, they give the exchange energy $-0.3125$ hartree and the residual slope $f'(s_0)=0.00062$. The coefficient of $1/r$ that remains with these constants, $-0.00015$ hartree bohr, is in magnitude less than a hundredth of that of the GGA in the table.